# The folded-spectrum operator for ultrasoft pseudopotentials and the role of S⁻¹: test program

```python
"""Folded spectrum for the generalized problem H psi = eps S psi.

Result under test: with K = H - e S, the pencil (K S^-1 K, S) has the
eigenvectors psi_n and the eigenvalues (eps_n - e)^2.  The pencil (K K, S),
with S^-1 omitted, in general has other eigenvectors.

H: Hamiltonian, S: positive definite overlap, e: target energy,
psi: S-orthonormal eigenvectors, d_n = eps_n - e.
Model: one-dimensional ultrasoft crystal in plane waves, Hartree atomic units.
S = 1 + beta q beta^dagger, H = kinetic + cosine + beta D beta^dagger.
"""
import numpy as np
from scipy.linalg import eigh

CELL = 8.0                        # bohr
WIDTH = 0.8                       # bohr, Gaussian projector width
V_COS = 0.5                       # hartree, local potential -V_COS cos(2 pi x/L)
Q_AUG = np.diag([2.0, -0.4])      # augmentation charges (even, odd)
D_NL = np.diag([-0.5, 0.2])       # hartree, nonlocal strengths (even, odd)
K_FRACTION = 0.25                 # Bloch vector / reciprocal lattice vector
TARGET = 2                        # array index of level 3


def build(nmax):
    """Return H, S and the projector matrix for plane waves -nmax..nmax."""
    n = np.arange(-nmax, nmax + 1)
    wave = 2 * np.pi / CELL * (n + K_FRACTION)
    x = np.linspace(-10.0, 10.0, 801)
    step = x[1] - x[0]
    gauss = np.exp(-x**2 / (2 * WIDTH**2))
    shapes = np.array([gauss, x * gauss])
    shapes /= np.sqrt(np.sum(shapes**2, axis=1) * step)[:, None]
    beta = np.exp(-1j * np.outer(wave, x)) @ shapes.T * step / np.sqrt(CELL)
    local = -0.5 * V_COS * (np.eye(n.size, k=1) + np.eye(n.size, k=-1))
    ham = np.diag(wave**2 / 2) + local + beta @ D_NL @ beta.conj().T
    over = np.eye(n.size) + beta @ Q_AUG @ beta.conj().T
    return (ham + ham.conj().T) / 2, (over + over.conj().T) / 2, beta


def herm(a):
    return (a + a.conj().T) / 2


H, S, beta = build(20)
size = len(H)
eps, psi = eigh(H, S)
s_values = np.linalg.eigvalsh(S)
assert s_values[0] > 0

# Plane-wave convergence of the levels used
H_small, S_small, _ = build(14)
basis_change = np.max(np.abs(eigh(H_small, S_small, eigvals_only=True)[:6]
                             - eps[:6]))
assert basis_change < 1e-9

# Low-rank inverse of the overlap against the definition of an inverse
gram = beta.conj().T @ beta
S_inv = np.eye(size) - beta @ Q_AUG @ np.linalg.inv(
    np.eye(2) + gram @ Q_AUG) @ beta.conj().T
inverse_error = np.max(np.abs(S_inv @ S - np.eye(size)))
assert inverse_error < 1e-11


def lost_weight(x):
    """S-weight of x outside the target eigenvector."""
    c = psi.conj().T @ S @ x
    w = np.abs(c)**2
    return (np.sum(w) - w[TARGET]) / np.sum(w)


def rayleigh(x):
    return (np.vdot(x, H @ x) / np.vdot(x, S @ x)).real


# Correct folding against direct diagonalization
gap = eps[TARGET + 1] - eps[TARGET]
e = eps[TARGET] + 0.3 * gap
d = eps - e
assert np.argmin(np.abs(d)) == TARGET
K = H - e * S
A = herm(K @ S_inv @ K)
B = herm(K @ K)
folded, x_folded = eigh(A, S)
d2_sorted = np.sort(d**2)
folded_error = np.max(np.abs(folded - d2_sorted) / (1 + d2_sorted))
assert folded_error < 1e-9
loss_folded = lost_weight(x_folded[:, 0])
assert loss_folded < 1e-12
a_alone = np.linalg.eigvalsh(A)
assert abs(a_alone[0] / d2_sorted[0] - 1) > 1e-3   # A alone is not enough

# Omitting S^-1, and also dropping S on the right
mu, x_omit = eigh(B, S)
kappa2, x_plain = eigh(B)
loss_omit = lost_weight(x_omit[:, 0])
loss_plain = lost_weight(x_plain[:, 0])
assert loss_omit > 1e-4 and loss_plain > 1e-4
slack = 1e-9 * (1 + d2_sorted)
assert np.all(mu >= s_values[0] * d2_sorted - slack)
assert np.all(mu <= s_values[-1] * d2_sorted + slack)

# Matrix elements which mix the eigenvectors
mixing = psi.conj().T @ B @ psi
s_squared = psi.conj().T @ S @ S @ psi
assert np.allclose(mixing, d[:, None] * s_squared * d[None, :],
                   rtol=1e-8, atol=1e-8)
commutator = np.linalg.norm(H @ S - S @ H)
assert commutator > 1e-3

# Basis dependence under a nonunitary change of basis
rng = np.random.default_rng(4)
T = np.eye(size) + 0.3 * rng.standard_normal((size, size)) / np.sqrt(size)
H_t, S_t = herm(T.T @ H @ T), herm(T.T @ S @ T)
K_t = H_t - e * S_t
folded_t = eigh(herm(K_t @ np.linalg.solve(S_t, K_t)), S_t, eigvals_only=True)
mu_t = eigh(herm(K_t @ K_t), S_t, eigvals_only=True)
assert abs(folded_t[0] - folded[0]) < 1e-8
assert abs(mu_t[0] / mu[0] - 1) > 1e-3

# Exception 1: target exactly on a level
K_on = H - eps[TARGET] * S
loss_on = lost_weight(eigh(herm(K_on @ K_on), S)[1][:, 0])
assert loss_on < 1e-12

# Exception 2: commuting H and S keep the vectors but can swap their order
S2, H2 = np.diag([4.0, 1.0]), np.diag([4.0, -1.5])
eps2, psi2 = eigh(H2, S2)
mu2, x2 = eigh(H2 @ H2, S2)
nearest2 = np.argmin(np.abs(eps2))
overlap2 = np.abs(psi2.T @ S2 @ x2[:, 0])
assert abs(overlap2[1 - nearest2] - 1) < 1e-12

# Small-offset law for both faulty variants
ordinary = psi.conj().T @ psi
norm_t = ordinary[TARGET, TARGET].real
others = np.arange(size) != TARGET


def amplitudes(x):
    """Coefficients of x in the basis psi, scaled to one for the target."""
    c = psi.conj().T @ S @ x
    return c / c[TARGET]


def relative_error(c, reference):
    return (np.max(np.abs(c - reference)[others])
            / np.max(np.abs(reference[others])))


small_rows, law_errors = [], []
for offset in (1e-2, 1e-3):
    e_near = eps[TARGET] + offset
    d_near = eps - e_near
    K_near = H - e_near * S
    B_near = herm(K_near @ K_near)
    ratio = d_near[TARGET] / d_near
    first = ratio * ordinary[:, TARGET] / norm_t
    projected = ordinary @ first
    refined = ratio * projected / projected[TARGET]
    predicted_loss = np.sum(np.abs(first[others])**2)
    mu_near, x_near = eigh(B_near, S)
    x_near_plain = eigh(B_near)[1][:, 0]
    c_omit = amplitudes(x_near[:, 0])
    c_plain = amplitudes(x_near_plain)
    small_rows.append((offset, lost_weight(x_near[:, 0]),
                       lost_weight(x_near_plain), predicted_loss))
    law_errors.append((relative_error(c_omit, first),
                       relative_error(c_plain, first)))
# The loop ends with the smaller offset, where the laws are compared.
# Neglected relative terms are of order (offset / level spacing)^2 in each.
assert relative_error(c_omit, first) < 2e-3
assert relative_error(c_plain, refined) < 2e-3
mu_ratio = mu_near[0] * norm_t / offset**2
assert abs(mu_ratio - 1) < 2e-3
# A tenfold smaller offset reduces the first-order law's relative error
# about a hundredfold for (K K, S) and about tenfold for K K alone.
shrink_omit = law_errors[0][0] / law_errors[1][0]
shrink_plain = law_errors[0][1] / law_errors[1][1]
assert 60 < shrink_omit < 160
assert 7 < shrink_plain < 14

print(f"cell length {CELL:.1f} bohr, projector width {WIDTH:.1f} bohr")
print(f"local potential amplitude {V_COS:.2f} hartree")
print(f"augmentation charges even, odd: {Q_AUG[0,0]:.1f}, {Q_AUG[1,1]:.1f}")
print(f"nonlocal strengths even, odd: {D_NL[0,0]:.1f}, {D_NL[1,1]:.1f} hartree")
print(f"Bloch vector / reciprocal vector: {K_FRACTION:.2f}")
print(f"number of plane waves: {size}")
print(f"largest level change, 29 to 41 plane waves: {basis_change:.1e} hartree")
print(f"S eigenvalues, smallest and largest: {s_values[0]:.4f}, {s_values[-1]:.4f}")
print(f"largest element of S_inv S - 1: {inverse_error:.1e}")
print(f"Frobenius norm of HS - SH: {commutator:.4f} hartree")
for i in range(6):
    print(f"level {i+1}: eps = {eps[i]:.6f}, eps - e = {d[i]:.6f} hartree")
print(f"target e = {e:.6f} hartree")
print("lowest three eigenvalues in hartree^2:")
print("  (eps-e)^2 sorted :", " ".join(f"{v:.6f}" for v in d2_sorted[:3]))
print("  (K S^-1 K, S)    :", " ".join(f"{v:.6f}" for v in folded[:3]))
print("  K S^-1 K alone   :", " ".join(f"{v:.6f}" for v in a_alone[:3]))
print("  (K K, S)         :", " ".join(f"{v:.6f}" for v in mu[:3]))
print("  K K alone        :", " ".join(f"{v:.6f}" for v in kappa2[:3]))
print("lowest vector: lost S-weight, Rayleigh energy minus eps_3 (hartree)")
for label, vec in (("(K S^-1 K, S)", x_folded[:, 0]),
                   ("(K K, S)", x_omit[:, 0]), ("K K alone", x_plain[:, 0])):
    print(f"  {label:14s}: {lost_weight(vec):.3e}, {rayleigh(vec)-eps[TARGET]:.3e}")
print(f"after basis change, lowest (K S^-1 K, S): {folded_t[0]:.6f} hartree^2")
print(f"after basis change, lowest (K K, S): {mu_t[0]:.6f} hartree^2")
print(f"target on level 3, lost weight of (K K, S): {loss_on:.1e}")
print(f"ordinary squared norm psi_3^dagger psi_3: {norm_t:.6f}")
print("offset (hartree): lost weight (K K, S), K K alone, first-order law")
for row in small_rows:
    print(f"  {row[0]:.3f}: {row[1]:.4e}, {row[2]:.4e}, {row[3]:.4e}")
print("relative amplitude error of first-order law: (K K, S), K K alone")
for row, err in zip(small_rows, law_errors):
    print(f"  offset {row[0]:.3f} hartree: {err[0]:.2e}, {err[1]:.2e}")
print(f"mu / (small-offset law) at 0.001 hartree: {mu_ratio:.6f}")
print("commuting two-level case, e = 0, hartree and hartree^2:")
print(f"  eps = {eps2[0]:.2f}, {eps2[1]:.2f}; (K K, S) = {mu2[0]:.2f}, {mu2[1]:.2f}")
print(f"  lowest vector belongs to eps = {eps2[np.argmax(overlap2)]:.2f}")
print("finished without a failed check")
```

Printed output:

```
cell length 8.0 bohr, projector width 0.8 bohr
local potential amplitude 0.50 hartree
augmentation charges even, odd: 2.0, -0.4
nonlocal strengths even, odd: -0.5, 0.2 hartree
Bloch vector / reciprocal vector: 0.25
number of plane waves: 41
largest level change, 29 to 41 plane waves: 1.0e-14 hartree
S eigenvalues, smallest and largest: 0.6000, 3.0000
largest element of S_inv S - 1: 4.4e-16
Frobenius norm of HS - SH: 1.4657 hartree
level 1: eps = -0.247539, eps - e = -0.970729 hartree
level 2: eps = 0.348125, eps - e = -0.375064 hartree
level 3: eps = 0.557008, eps - e = -0.166182 hartree
level 4: eps = 1.110947, eps - e = 0.387758 hartree
level 5: eps = 1.764780, eps - e = 1.041591 hartree
level 6: eps = 2.516910, eps - e = 1.793720 hartree
target e = 0.723189 hartree
lowest three eigenvalues in hartree^2:
  (eps-e)^2 sorted : 0.027616 0.140673 0.150356
  (K S^-1 K, S)    : 0.027616 0.140673 0.150356
  K S^-1 K alone   : 0.026505 0.119036 0.146473
  (K K, S)         : 0.026505 0.119036 0.146473
  K K alone        : 0.025458 0.117374 0.122076
lowest vector: lost S-weight, Rayleigh energy minus eps_3 (hartree)
  (K S^-1 K, S) : 0.000e+00, 7.327e-15
  (K K, S)      : 5.951e-03, 9.682e-04
  K K alone     : 6.488e-03, -6.299e-04
after basis change, lowest (K S^-1 K, S): 0.027616 hartree^2
after basis change, lowest (K K, S): 0.026125 hartree^2
target on level 3, lost weight of (K K, S): 0.0e+00
ordinary squared norm psi_3^dagger psi_3: 1.036978
offset (hartree): lost weight (K K, S), K K alone, first-order law
  0.010: 2.3286e-05, 2.4798e-05, 2.3203e-05
  0.001: 2.4693e-07, 2.4863e-07, 2.4692e-07
relative amplitude error of first-order law: (K K, S), K K alone
  offset 0.010 hartree: 2.28e-03, 4.67e-02
  offset 0.001 hartree: 2.47e-05, 4.68e-03
mu / (small-offset law) at 0.001 hartree: 0.999998
commuting two-level case, e = 0, hartree and hartree^2:
  eps = -1.50, 1.00; (K K, S) = 2.25, 4.00
  lowest vector belongs to eps = -1.50
finished without a failed check
```
